**Recovered fraction of a flat interface-state continuum in high-low capacitance analysis**

The program examines the result $D_{app}=D\,[1-\arctan(x)/x]$, where $D$ is the true density of interface states, $D_{app}$ the density reported after complex oxide correction, and $x=\omega\tau$ with majority-carrier time $\tau=1/(c\,n_s)$. It integrates the nonlinear rate equations of a dense set of levels in time and asserts that their complex response agrees with the closed formula; the largest deviation printed is $3.5\times10^{-6}$ of $qD$. It passes the simulated response through the gate stack and asserts the recovered density, the extra error of a real-only correction, and the recovery of $x$ and $D$ from one frequency. Further assertions cover both limits of the fraction, the share of the loss due to states above the Fermi level, and the depletion capacitance against a numerical Poisson solution. For the silicon example at 1 MHz the output shows $x=3.555$ and a recovered fraction of 0.635. It also shows that a tenfold larger capture cross section would reduce this fraction to 0.039. The other neglected effects are sized as estimates.

## Numerical check

```python
# Result under test: high-low capacitance analysis of a flat continuum of MOS
# interface states, with the oxide removed from the complex admittance,
# recovers the fraction F(x) = 1 - arctan(x)/x of the density D.
# x = omega*tau, tau = 1/(c*n_s): c capture coefficient, n_s surface electron
# density. Complex capacitance is C' - jC'' for the time factor exp(+j omega t).
# Lengths in cm, capacitances in F/cm2, D in 1/(eV cm2), energies in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = sc.e
eps0 = sc.epsilon_0 / 100.0
k_eV = sc.k / sc.e


def fraction(x):
    return 1.0 - np.arctan(x) / x


def conductance_part(x):
    return np.log1p(x * x) / (2.0 * x)


def signal_ratio(x):
    return 2.0 * (x - np.arctan(x)) / np.log1p(x * x)


def simulated_response(x, steps=800, amp=1e-2):
    """Trap capacitance / (q D) from nonlinear rate equations in time.
    Time is in units of tau; y = (E - E_F)/kT; trapezoidal time steps."""
    y = np.linspace(-20.0, 20.0, 321)
    dy = y[1] - y[0]
    f0 = 1.0 / (1.0 + np.exp(y))
    emission = np.exp(y)
    h = 2.0 * np.pi / x / steps
    periods = int(14.0 * x / (2.0 * np.pi)) + 3
    total = periods * steps
    f = f0.copy()
    phasor = 0.0j
    for k in range(total):
        t0 = 2.0 * np.pi * k / steps
        t1 = 2.0 * np.pi * (k + 1) / steps
        g0 = np.exp(amp * np.sin(t0))
        g1 = np.exp(amp * np.sin(t1))
        f = ((f * (1.0 - 0.5 * h * (g0 + emission)) + 0.5 * h * (g0 + g1))
             / (1.0 + 0.5 * h * (g1 + emission)))
        if k >= total - steps:
            phasor += np.sum(f - f0) * dy * np.exp(-1j * t1)
    return (2.0 * phasor / steps) / (-1j * amp)


def static_response(delta=1e-3):
    y = np.linspace(-25.0, 25.0, 2001)
    up = 1.0 / (1.0 + np.exp(y - delta))
    down = 1.0 / (1.0 + np.exp(y + delta))
    return np.sum(up - down) * (y[1] - y[0]) / (2.0 * delta)


# ---- example: rough typical values, unpassivated thermal oxide on n-Si ----
T = 300.0
kT = k_eV * T
t_ox, eps_ox, eps_si = 10e-7, 3.9 * eps0, 11.7 * eps0
N_d, N_c, n_i = 1e17, 2.8e19, 1e10
D, sigma, v_th = 5e11, 1e-16, 1e7
depth = 0.25                       # E_c - E_F at the surface
freq, freq_low = 1e6, 100.0
omega = 2.0 * np.pi * freq


def time_constant(level, cross=sigma, temp=T):
    r = temp / 300.0
    n = N_c * r**1.5 * np.exp(-level / (k_eV * temp))
    return 1.0 / (cross * v_th * np.sqrt(r) * n)


n_s = N_c * np.exp(-depth / kT)
tau = time_constant(depth)
x = omega * tau
F = fraction(x)
bulk_depth = kT * np.log(N_c / N_d)
bend = depth - bulk_depth          # upward band bending in V


def surface_field(v):
    return np.sqrt(2 * q * N_d / eps_si * (v + kT * np.expm1(-v / kT)))


C_ox = eps_ox / t_ox
C_D = q * N_d * (1.0 - np.exp(-bend / kT)) / surface_field(bend)
C_it = q * D


# ---- test: depletion capacitance against a numerical Poisson solution ----
def poisson_charge(v_s, length=250e-7, n=5001):
    z = np.linspace(0.0, length, n)
    h = z[1] - z[0]
    a = q * N_d / eps_si * h * h
    v = v_s * np.exp(-z / 20e-7)
    v[-1] = 0.0
    for _ in range(60):
        inner = v[1:-1]
        res = v[2:] - 2 * inner + v[:-2] + a * np.expm1(-inner / kT)
        band = np.ones((3, n - 2))
        band[1] = -2.0 - a / kT * np.exp(-inner / kT)
        step = solve_banded((1, 1), band, -res)
        v[1:-1] += step
        if np.max(np.abs(step)) < 1e-12:
            break
    assert np.max(np.abs(step)) < 1e-10
    rho = -q * N_d * np.expm1(-v / kT)
    return h * (np.sum(rho) - 0.5 * (rho[0] + rho[-1]))


dv = 2e-4
C_D_num = (poisson_charge(bend + dv) - poisson_charge(bend - dv)) / (2 * dv)
assert abs(C_D_num / C_D - 1) < 5e-4

# ---- test: trap response from the time-domain rate equations ----
worst = 0.0
for xx in (0.5, x, 12.0):
    sim = simulated_response(xx)
    formula = np.arctan(xx) / xx - 1j * conductance_part(xx)
    worst = max(worst, abs(sim - formula))
    if xx == x:
        response = sim
assert worst < 2e-4
static = static_response()
assert abs(static - 1.0) < 1e-5


# ---- test: full extraction from simulated gate signals ----
def gate_capacitance(trap_part):
    charge = C_D + C_it * trap_part          # per unit surface potential
    gate_voltage = 1.0 + charge / C_ox
    return charge / gate_voltage


def remove_oxide(c):
    return 1.0 / (1.0 / c - 1.0 / C_ox)


C_m_low = gate_capacitance(static)
C_m_high = gate_capacitance(response)
C_s_low = remove_oxide(C_m_low)
C_s_high = remove_oxide(C_m_high)
D_sim = (C_s_low - C_s_high.real) / q
assert abs(D_sim / (D * F) - 1) < 1e-3

C_real_only = remove_oxide(C_m_high.real)
D_real_sim = (C_s_low - C_real_only) / q
g = C_it * conductance_part(x)
excess = g**2 / (C_ox + C_D + C_it * np.arctan(x) / x)
assert abs((C_real_only - C_s_high.real) / excess - 1) < 2e-3
D_real = D * F - excess / q

# ---- test: x and D recovered from one frequency, tau not supplied ----
grid = np.logspace(-2, 4, 3000)
assert np.all(np.diff(signal_ratio(grid)) > 0)
measured_ratio = (C_s_low - C_s_high.real) / (-C_s_high.imag)
x_found = brentq(lambda s: signal_ratio(s) - measured_ratio, 1e-2, 1e4)
D_found = D_sim / fraction(x_found)
assert abs(x_found / x - 1) < 2e-3 and abs(D_found / D - 1) < 2e-3

# ---- test: limits, and the part played by states above the Fermi level ----
assert abs(fraction(0.1) - (0.1**2 / 3 - 0.1**4 / 5)) < 0.1**6
assert abs(fraction(50.) - (1 - np.pi / 100 + 1 / 2500)) < 50.0**-4


def unrecovered(y, s):
    f = 1.0 / (1.0 + np.exp(y))
    return f * (1 - f) / (1 + (s * f)**2)


shares = []
for s in (x, 100.0):
    above = quad(unrecovered, 0, 40, args=(s,), limit=200)[0]
    below = quad(unrecovered, -40, 0, args=(s,), limit=200)[0]
    shares.append(above / (above + below))
    assert abs(shares[-1] - np.arctan(s / 2) / np.arctan(s)) < 1e-6

x90 = brentq(lambda s: fraction(s) - 0.9, 1, 100)
x90_single = 2 * brentq(lambda s: s * s / (1 + s * s) - 0.9, 0.1, 100)
depth90 = brentq(lambda e: omega * time_constant(e) - x90, 0.1, 0.6)

# ---- size of neglected effects, as recovered fraction or density ----
u = np.linspace(-16, 16, 6401)
spread = 2.0                       # rms potential fluctuation in kT/q
gauss = np.exp(-0.5 * (u / spread)**2)
F_fluct = np.sum(gauss * fraction(x * np.exp(u))) / np.sum(gauss)

y = np.linspace(-20, 20, 8001)
occ = 1.0 / (1.0 + np.exp(y))
weight = occ * (1 - occ) * (y[1] - y[0])


def general_fraction(density_factor, time_factor):
    lag = (x * occ * time_factor)**2
    return np.sum(weight * density_factor * lag / (1 + lag))


assert abs(general_fraction(1.0, 1.0) - F) < 1e-6
F_slope = general_fraction(2.0**(kT * y / 0.2), 1.0)
F_cross = general_fraction(1.0, 10.0**(kT * y / 0.2))
F_sigma10 = fraction(omega * time_constant(depth, 10 * sigma))
F_hot = fraction(omega * time_constant(depth, temp=350.0))

mobility, wafer = 700.0, 0.05
R_s = wafer / (q * N_d * mobility)
C_with_R = 1.0 / (1.0 / C_m_high + 1j * omega * R_s)
F_series = (C_s_low - remove_oxide(C_with_R).real) / C_it
C_shifted = remove_oxide(1.005 * C_m_high).real
F_mismatch = (C_s_low - C_shifted) / C_it
kappa = np.sqrt(2 * 0.42 * sc.m_e * 3.1 * q) / sc.hbar / 100.0
N_border = 1e17
D_border = N_border * np.log(freq / freq_low) / (2 * kappa)
low_loss = 1 - np.arctan(2 * np.pi * freq_low * tau) / (
    2 * np.pi * freq_low * tau)
neutral = 1 / (1 + 0.5 * np.exp((bulk_depth - 0.045) / kT))
field_ox = eps_si * surface_field(bend) / eps_ox

uF = 1e6
print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"oxide {t_ox*1e7:.0f} nm, doping {N_d:.1e} cm^-3")
print(f"N_c = {N_c:.1e} cm^-3, n_i = {n_i:.0e} cm^-3")
print(f"true D = {D:.2e} eV^-1 cm^-2")
print(f"cross section {sigma:.0e} cm2, thermal speed {v_th:.0e} cm/s")
print(f"frequency {freq/1e6:.1f} MHz, low frequency {freq_low:.0f} Hz")
print(f"E_c-E_F: surface {depth:.3f} eV, bulk {bulk_depth:.4f} eV")
print(f"band bending = {bend:.4f} V")
print(f"surface electron density = {n_s:.3e} cm^-3")
print(f"tau = {tau*1e6:.4f} us, x = omega tau = {x:.4f}")
print(f"arctan(x)/x = {np.arctan(x)/x:.4f}, F = {F:.4f}")
print(f"ln(1+x^2)/(2x) = {conductance_part(x):.4f}")
print(f"C_ox = {C_ox*uF:.4f}, C_D = {C_D*uF:.4f} uF/cm2")
print(f"C_D from numerical Poisson = {C_D_num*uF:.4f} uF/cm2")
print(f"qD = {C_it*uF:.5f} uF/cm2, G/omega = {g*uF:.5f} uF/cm2")
print(f"gate C low = {C_m_low*uF:.5f} uF/cm2")
print(f"gate C high, real part = {C_m_high.real*uF:.5f} uF/cm2")
print(f"gate C high, loss part = {-C_m_high.imag*uF:.5f} uF/cm2")
print(f"oxide removed: low {C_s_low*uF:.5f} uF/cm2")
print(f"oxide removed: high {C_s_high.real*uF:.5f} uF/cm2")
print(f"apparent D, formula = {D*F:.4e} eV^-1 cm^-2")
print(f"apparent D, simulation = {D_sim:.4e} eV^-1 cm^-2")
print(f"real-only excess = {excess*uF:.6f} uF/cm2")
print(f"real-only D: formula {D_real:.4e}, sim {D_real_sim:.4e} eV^-1 cm^-2")
print(f"largest error of trap response (units of qD) = {worst:.1e}")
print(f"signal ratio = {measured_ratio:.4f}, x found = {x_found:.4f}")
print(f"D found from one frequency = {D_found:.4e} eV^-1 cm^-2")
print(f"upper-state share of loss: {shares[0]:.4f}; x=100: {shares[1]:.4f}")
print(f"F at x=1: {fraction(1.):.4f}; x=10: {fraction(10.):.4f}")
print(f"x for F=0.9: {x90:.3f}; single level at E_F: {x90_single:.3f}")
print(f"frequency for F=0.9: {x90/(2*np.pi*tau)/1e6:.3f} MHz")
print(f"E_c-E_F for F=0.9 at 1 MHz: {depth90:.4f} eV")
for e in (0.20, 0.25, 0.30, 0.35):
    xe = omega * time_constant(e)
    print(f"E_c-E_F {e:.2f} eV: x = {xe:.3f}, F = {fraction(xe):.4f}, "
          f"D_app = {D*fraction(xe):.3e} eV^-1 cm^-2")
print("Neglected effects (F without them is given above):")
print(f"fluctuation in narrow patches, {spread:.0f} kT/q rms: F = {F_fluct:.4f}")
print(f"cross section ten times larger: F = {F_sigma10:.4f}")
print(f"cross section falls 10x per 0.2 eV upward: F = {F_cross:.4f}")
print(f"D doubles per 0.2 eV upward: D_app/D(E_F) = {F_slope:.4f}")
print(f"350 K, same E_c-E_F: F = {F_hot:.4f}")
print(f"wafer {wafer*1e4:.0f} um, mobility {mobility:.0f} cm2/Vs: "
      f"R = {R_s*1e3:.3f} mohm cm2")
print(f"that resistance left in: F = {F_series:.4f}")
print(f"high curve read 0.5 % too large: F = {F_mismatch:.4f}")
print(f"oxide traps {N_border:.0e} eV^-1 cm^-3: add {D_border:.2e} "
      "eV^-1 cm^-2")
print(f"fraction lost by low curve at 100 Hz = {low_loss:.1e}")
print(f"surface hole/electron density ratio = {(n_i/n_s)**2:.1e}")
print(f"bulk degeneracy correction = {100*N_d/N_c/np.sqrt(8):.3f} %")
print(f"neutral donors in bulk (45 meV level) = {100*neutral:.2f} %")
print(f"oxide field from depletion charge = {field_ox/1e6:.3f} MV/cm")
print("verified")
```

It prints:

```
temperature 300 K, kT = 0.02585 eV
oxide 10 nm, doping 1.0e+17 cm^-3
N_c = 2.8e+19 cm^-3, n_i = 1e+10 cm^-3
true D = 5.00e+11 eV^-1 cm^-2
cross section 1e-16 cm2, thermal speed 1e+07 cm/s
frequency 1.0 MHz, low frequency 100 Hz
E_c-E_F: surface 0.250 eV, bulk 0.1457 eV
band bending = 0.1043 V
surface electron density = 1.767e+15 cm^-3
tau = 0.5658 us, x = omega tau = 3.5550
arctan(x)/x = 0.3647, F = 0.6353
ln(1+x^2)/(2x) = 0.3675
C_ox = 0.3453, C_D = 0.3185 uF/cm2
C_D from numerical Poisson = 0.3185 uF/cm2
qD = 0.08011 uF/cm2, G/omega = 0.02944 uF/cm2
gate C low = 0.18503 uF/cm2
gate C high, real part = 0.17357 uF/cm2
gate C high, loss part = 0.00730 uF/cm2
oxide removed: low 0.39862 uF/cm2
oxide removed: high 0.34773 uF/cm2
apparent D, formula = 3.1764e+11 eV^-1 cm^-2
apparent D, simulation = 3.1764e+11 eV^-1 cm^-2
real-only excess = 0.001251 uF/cm2
real-only D: formula 3.0983e+11, sim 3.0983e+11 eV^-1 cm^-2
largest error of trap response (units of qD) = 3.5e-06
signal ratio = 1.7287, x found = 3.5550
D found from one frequency = 5.0000e+11 eV^-1 cm^-2
upper-state share of loss: 0.8162; x=100: 0.9936
F at x=1: 0.2146; x=10: 0.8529
x for F=0.9: 15.044; single level at E_F: 6.000
frequency for F=0.9: 4.232 MHz
E_c-E_F for F=0.9 at 1 MHz: 0.2873 eV
E_c-E_F 0.20 eV: x = 0.514, F = 0.0763, D_app = 3.813e+10 eV^-1 cm^-2
E_c-E_F 0.25 eV: x = 3.555, F = 0.6353, D_app = 3.176e+11 eV^-1 cm^-2
E_c-E_F 0.30 eV: x = 24.592, F = 0.9378, D_app = 4.689e+11 eV^-1 cm^-2
E_c-E_F 0.35 eV: x = 170.123, F = 0.9908, D_app = 4.954e+11 eV^-1 cm^-2
Neglected effects (F without them is given above):
fluctuation in narrow patches, 2 kT/q rms: F = 0.5529
cross section ten times larger: F = 0.0392
cross section falls 10x per 0.2 eV upward: F = 0.6350
D doubles per 0.2 eV upward: D_app/D(E_F) = 0.5988
350 K, same E_c-E_F: F = 0.1150
wafer 500 um, mobility 700 cm2/Vs: R = 4.458 mohm cm2
that resistance left in: F = 0.6428
high curve read 0.5 % too large: F = 0.5917
oxide traps 1e+17 eV^-1 cm^-3: add 7.88e+09 eV^-1 cm^-2
fraction lost by low curve at 100 Hz = 4.2e-08
surface hole/electron density ratio = 3.2e-11
bulk degeneracy correction = 0.126 %
neutral donors in bulk (45 meV level) = 3.91 %
oxide field from depletion charge = 0.148 MV/cm
verified
```
